\section*{Shockley state by matching: comments on the Maue--Shockley inversion criterion}

\paragraph{``Take a nearly free electron in a cosine potential.''}
The premises are these. One electron of free mass $m$ moves along $z$, the surface normal, with no wave vector in the surface plane. Atomic planes lie at $z=0,-a,-2a,\dots$, and $G=2\pi/a$. The crystal fills $z<a/2$ and the vacuum fills $z>a/2$, so the barrier stands half a spacing outside the last plane:
\begin{equation}
V(z)=\begin{cases}2V_G\cos(Gz), & z<a/2,\\ V_0, & z>a/2.\end{cases}
\end{equation}
Here $V_G$ is real and nonzero, and energies are counted from the mean potential of the crystal. Two abbreviations are used throughout:
\begin{equation}
\tau=\frac{\hbar^2}{2m},\qquad \varepsilon=\frac{\tau G^2}{4}.
\end{equation}
In the crystal the wave function is built from the two plane waves $e^{ikz}$ and $e^{i(k-G)z}$ with $k=G/2+p$. This is the two-wave premise. Two inequalities complete the list: $|V_G|<\varepsilon$, and $V_0>\varepsilon+|V_G|$.

\paragraph{``A gap opens at the zone boundary.''}
Let $A$ and $B$ be the amplitudes of the two waves. Projecting the Schr\"odinger equation on each of them gives
\begin{equation}
\begin{pmatrix}\tau(p+G/2)^2-E & V_G\\ V_G & \tau(p-G/2)^2-E\end{pmatrix}\begin{pmatrix}A\\B\end{pmatrix}=0 .
\end{equation}
The diagonal kinetic terms are $\varepsilon+\tau p^2\pm\tau Gp$, so the determinant vanishes when
\begin{equation}
(\varepsilon+\tau p^2-E)^2=V_G^2+\tau^2G^2p^2 .
\label{sec}
\end{equation}
For real $p$ with $|p|\le G/2$ the two bands are
\begin{equation}
E_\pm=\varepsilon+\tau p^2\pm\sqrt{V_G^2+\tau^2G^2p^2}.
\end{equation}
The upper band satisfies $E_+\ge\varepsilon+|V_G|$. For the lower band, compare squares:
\begin{equation}
V_G^2+\tau^2G^2p^2-(|V_G|+\tau p^2)^2=\tau p^2\,(\tau G^2-2|V_G|-\tau p^2).
\end{equation}
Since $\tau G^2=4\varepsilon$ and $\tau p^2\le\varepsilon$, the last bracket is at least $3\varepsilon-2|V_G|$, which is positive. Hence $E_-\le\varepsilon-|V_G|$. No propagating wave of the reduced zone has an energy between $\varepsilon-|V_G|$ and $\varepsilon+|V_G|$, and both edges are reached at $p=0$.

\paragraph{``Inside the gap the wave vector is $G/2-iq$.''}
Why is the real part pinned to $G/2$? Equation (\ref{sec}) is a quadratic in $p^2$:
\begin{equation}
\tau^2p^4+\left[2\tau(\varepsilon-E)-\tau^2G^2\right]p^2+(\varepsilon-E)^2-V_G^2=0 .
\end{equation}
In the gap the constant term is negative, so the two roots $p^2$ are real and of opposite sign. Their sum is $G^2-2(\varepsilon-E)/\tau$. Because $\varepsilon-E<|V_G|<\varepsilon$, this sum exceeds $G^2-2\varepsilon/\tau=G^2/2$. The positive root exceeds the sum, hence also $G^2/4$, and it lies outside the reduced zone. It is discarded. The negative root is written $p^2=-q^2$ with $q>0$. The choice $p=-iq$ gives the factor $e^{qz}$, which decays into the crystal as $z\to-\infty$. The choice $p=+iq$ grows there and cannot be normalised.

\paragraph{``The wave is $e^{qz}\cos(Gz/2+\delta)$.''}
The missing step is that $A$ and $B$ have equal moduli. Put $p=-iq$ in the first row of the matrix equation and define $\eta=E-\varepsilon+\tau q^2$. Then
\begin{equation}
\frac{B}{A}=\frac{\eta+i\tau Gq}{V_G},\qquad \eta^2+\tau^2G^2q^2=V_G^2 ,
\end{equation}
where the second relation is (\ref{sec}) with $p^2=-q^2$. The ratio therefore has modulus 1 and can be written $e^{-2i\delta}$ with real $\delta$. With the common factor chosen so that $A=e^{i\delta}/2$ and $B=e^{-i\delta}/2$,
\begin{equation}
\psi(z)=e^{qz}\cos\!\left(\frac{Gz}{2}+\delta\right),\qquad z<\frac a2 .
\label{psi}
\end{equation}
The real and imaginary parts of $\eta+i\tau Gq=V_Ge^{-2i\delta}$ give
\begin{equation}
\sin2\delta=-\frac{\tau Gq}{V_G}=-\frac{\hbar^2Gq}{2mV_G},
\label{phase}
\end{equation}
\begin{equation}
E=\varepsilon-\tau q^2+V_G\cos2\delta .
\label{energy}
\end{equation}
Replacing $\delta$ by $\delta+\pi$ reverses the sign of $\psi$ and changes nothing else, so $-\pi/2<\delta\le\pi/2$ covers all cases.

\paragraph{``This solves the Schr\"odinger equation.''}
It does so up to one term, which can be written down. Let $\theta=Gz/2+\delta$. Two derivatives of (\ref{psi}) give
\begin{equation}
-\tau\psi''=e^{qz}\left[(\varepsilon-\tau q^2)\cos\theta+\tau Gq\sin\theta\right],
\end{equation}
and the product formula for cosines gives
\begin{equation}
2V_G\cos(Gz)\cos\theta=V_G\cos(\theta-2\delta)+V_G\cos\!\left(\frac{3Gz}{2}+\delta\right).
\end{equation}
Expand $\cos(\theta-2\delta)=\cos\theta\cos2\delta+\sin\theta\sin2\delta$. The $\sin\theta$ terms cancel by (\ref{phase}), and the $\cos\theta$ terms add up to $E\cos\theta$ by (\ref{energy}). What remains is
\begin{equation}
-\tau\psi''+V\psi-E\psi=V_G\,e^{qz}\cos\!\left(\frac{3Gz}{2}+\delta\right).
\end{equation}
The two-wave premise consists in dropping this right-hand side.

\paragraph{``One edge is $s$-like, the other $p$-like.''}
The names refer to parity about an atomic plane: $s$-like means even, $p$-like means odd. At a band edge $q=0$, so $\sin2\delta=0$. Two cases follow from (\ref{psi}) and (\ref{energy}):
\begin{align}
\delta=0:&\quad \psi=\cos(Gz/2),\quad E=\varepsilon+V_G\quad(s\text{-like}),\\
\delta=-\pi/2:&\quad \psi=\sin(Gz/2),\quad E=\varepsilon-V_G\quad(p\text{-like}).
\end{align}
For $V_G>0$ the $p$-like state is at the bottom of the gap and the $s$-like state at the top. This order is called inverted. For $V_G<0$ the order is the opposite one.

\paragraph{``Matching gives the condition on $\delta$.''}
In the vacuum the normalisable solution is
\begin{equation}
\psi=Ce^{-\kappa z},\qquad \kappa=\sqrt{\frac{V_0-E}{\tau}}=\frac{\sqrt{2m(V_0-E)}}{\hbar}.
\end{equation}
It is real and decaying because $V_0$ exceeds every gap energy. The potential jumps by a finite amount, so $\psi$ and $\psi'$ are continuous. On the crystal side
\begin{equation}
\frac{\psi'}{\psi}=q-\frac G2\tan\!\left(\frac{Gz}{2}+\delta\right).
\end{equation}
At $z=a/2$ the phase $Gz/2$ equals $\pi/2$, and $\tan(\pi/2+\delta)=-\cot\delta$. Equating the result to the vacuum value $-\kappa$ gives
\begin{equation}
q+\frac G2\cot\delta=-\kappa .
\label{match}
\end{equation}

\paragraph{``Divide by $\psi$.''}
Division needs $\psi(a/2)\neq0$. The crystal wave at the barrier is $-e^{qa/2}\sin\delta$. If it vanished, $\delta$ would be $0$, and (\ref{phase}) would give $q=0$, contrary to $q>0$. No solution is lost.

\paragraph{``Hence the gap must be inverted.''}
Both $q$ and $\kappa$ are positive, so (\ref{match}) forces
\begin{equation}
\cot\delta=-\frac{2(q+\kappa)}{G}<0 .
\label{cot}
\end{equation}
The identity $\sin2\delta=2\cot\delta/(1+\cot^2\delta)$ shows that $\sin2\delta$ has the sign of $\cot\delta$. It is therefore negative, and (\ref{phase}) then requires $V_G>0$. For $V_G<0$ the same chain read backwards gives $\cot\delta>0$. The left side of (\ref{match}) is then positive and the right side negative, so no gap state exists.

\paragraph{``Conversely, an inverted gap holds a state.''}
The sign argument shows necessity. Sufficiency needs a solution. Let $V_G>0$ and let $\delta$ run from $-\pi/2$ to $0$. By (\ref{phase}), $q=-V_G\sin2\delta/(\tau G)$ is positive in between. Its derivative obeys
\begin{equation}
\frac{dq}{d\delta}=-\frac{2V_G}{\tau G}\cos2\delta\le\frac{2V_G}{\tau G}<\frac{2\varepsilon}{\tau G}=\frac G2 .
\end{equation}
Differentiate (\ref{energy}) and replace $-2V_G\sin2\delta$ by $2\tau Gq$:
\begin{equation}
\frac{dE}{d\delta}=2\tau q\left(G-\frac{dq}{d\delta}\right)>0 .
\end{equation}
The energy rises steadily from $\varepsilon-V_G$ to $\varepsilon+V_G$, so each gap energy belongs to one $\delta$. As $E$ rises, $\kappa$ falls. Now consider
\begin{equation}
F(\delta)=q+\frac G2\cot\delta+\kappa,\qquad
\frac{dF}{d\delta}=\frac{dq}{d\delta}-\frac{G}{2\sin^2\delta}+\frac{d\kappa}{d\delta}<0 .
\end{equation}
The sign holds because $dq/d\delta<G/2\le G/(2\sin^2\delta)$ and $d\kappa/d\delta<0$. As $\delta\to-\pi/2$, $F$ tends to the value of $\kappa$ at the lower edge, which is positive. As $\delta\to0$ from below, $F\to-\infty$. The continuous, decreasing function $F$ has one zero. Under the stated premises, an inverted gap holds one surface state and a gap of the opposite order holds none.

\paragraph{``The criterion depends on where the crystal ends.''}
Move the step onto the atomic plane $z=0$ and keep the wave (\ref{psi}). The matching condition becomes
\begin{equation}
q-\frac G2\tan\delta=-\kappa ,
\end{equation}
so $\tan\delta>0$, $\sin2\delta>0$, and (\ref{phase}) requires $V_G<0$. The reversal has a simple origin: $\cos[G(z+a/2)]=-\cos(Gz)$, so a shift of the step by half a spacing acts like a change of sign of $V_G$. The rule ``inverted gap, surface state'' thus belongs to a barrier half a spacing outside the last plane.

\paragraph{``Solve the two conditions together.''}
The phase can be eliminated in closed form. Write $c=\cot\delta$, with $\sin2\delta=2c/(1+c^2)$ and $\cos2\delta=(c^2-1)/(c^2+1)$. Inserting (\ref{cot}) in (\ref{phase}) gives
\begin{equation}
V_G=-\tau Gq\,\frac{1+c^2}{2c}=\tau\left[q(q+\kappa)+\frac{qG^2}{4(q+\kappa)}\right].
\label{vg}
\end{equation}
In the same way,
\begin{equation}
V_G\cos2\delta=-\tau Gq\,\frac{c^2-1}{2c}=\tau\left[q(q+\kappa)-\frac{qG^2}{4(q+\kappa)}\right],
\end{equation}
and (\ref{energy}) becomes
\begin{equation}
E=\tau\kappa\left[q+\frac{G^2}{4(q+\kappa)}\right].
\label{eclosed}
\end{equation}
At fixed $\kappa$ both terms of (\ref{vg}) increase with $q$, the second because $q/(q+\kappa)=1-\kappa/(q+\kappa)$. The right side runs from $0$ to infinity. A known $\kappa$ and a known $V_G>0$ therefore determine one $q$.

\paragraph{``Example: the Cu(111) state.''}
The state is given at $E_b=$ 0.44 eV below the Fermi level $E_F$. A model crystal carries a state at this depth. Its other parameters are assumed: a plane spacing $a=$ 0.21 nm, a work function $\Phi=$ 4.9 eV, and $V_G=$ 2.5 eV, positive and hence inverted.

The vacuum level lies $\Phi$ above $E_F$, so $V_0-E=\Phi+E_b=$ 5.34 eV. This fixes
\begin{equation}
\kappa=\sqrt{\frac{\Phi+E_b}{\tau}}
\end{equation}
at 11.8 nm$^{-1}$. The spacing gives $G/2=$ 15.0 nm$^{-1}$ and $\varepsilon=$ 8.53 eV. With $u=q/\kappa$, and with (\ref{vg}) divided by $\tau\kappa^2=\Phi+E_b$, the equation to solve is
\begin{equation}
u(1+u)+\frac{G^2}{\kappa^2}\,\frac{u}{4(1+u)}=\frac{V_G}{\Phi+E_b}.
\end{equation}
Its positive root is $u=$ 0.185, so $q=$ 2.19 nm$^{-1}$. The amplitude inside the crystal falls by a factor $e$ over $1/q=$ 0.457 nm, and in the vacuum over $1/\kappa=$ 0.0845 nm.

Equation (\ref{cot}) gives $(G/2)\cot\delta=-(q+\kappa)$, of magnitude 14.0 nm$^{-1}$, and $|\delta|=$ 46.8 degrees with $\delta$ negative. Equation (\ref{eclosed}) gives $E=$ 8.18 eV above the mean crystal potential. The lower, $p$-like edge is at $\varepsilon-V_G=$ 6.03 eV, so the state lies 2.16 eV above it, inside a gap of width $2V_G=$ 5.00 eV.

Relative to the Fermi level, the $p$-like edge of the model is 2.60 eV below $E_F$ and the $s$-like edge is 2.40 eV above it. The vacuum level lies above the upper edge, and $V_G<\varepsilon$, so both inequalities among the premises are met. The band edges and decay lengths rest on the assumed parameters and belong to the model crystal. With $V_G$ of the same magnitude and negative sign, and the same barrier, the gap would hold no state.